**Energy threshold for L + L → U phonon scattering in GaN**

Two phonons from the lower six branches (L) can form one in the upper six (U) only if each has energy of at least $G=E_o-E_a$, where $E_a$ is the top of L and $E_o$ the bottom of U. The program diagonalizes a spring model of ideal wurtzite GaN and searches for processes that conserve energy and crystal momentum. It asserts the bounds on the band edges, the absence of L + L → U participants below $G$, and the existence of allowed processes above it. The output gives $G=27.85$ meV and a solved process whose lowest-energy phonon has 28.78 meV. With springs and reduced mass held fixed, the program also asserts that equal masses open the channel to low-energy phonons and that a mass ratio of 12 closes it. The phase-space values come from a coarse mesh, contain no anharmonic matrix elements and are not scattering rates. Estimates of the polar shift, line broadening, softening by thermal expansion and sensitivity to the like-atom spring use rough inputs.

## Check in Python

```python
"""
Result under test: in L + L -> U (two phonons below the gap make one above it),
each lower phonon needs energy E >= G = Eo - Ea. The channel is wholly closed
if Eo > 2 Ea. Ea: top of the lower six branches; Eo, Et: bottom and top of the
upper six. Model: ideal wurtzite, central Ga-N springs A, like-atom springs k.
M, m: heavy and light masses; K0 = 4A/3: site stiffness from Ga-N bonds.
Energies are in meV. Phase space contains no anharmonic matrix elements.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

MASS_GA, MASS_N = 69.723, 14.007             # atomic mass units
A_SPRING, K_SPRING = 160.0, 32.0             # N/m, rough model values
LATTICE_A = 3.19e-10                         # m, rough
TEMPERATURE = 450.0                          # K
WINDOW = 2.0                                 # meV, full energy window
KT = sc.k * TEMPERATURE / sc.e * 1e3
LATTICE_C = LATTICE_A * np.sqrt(8 / 3)
CELL = np.array([[LATTICE_A, 0, 0],
                 [-LATTICE_A / 2, LATTICE_A * np.sqrt(3) / 2, 0],
                 [0, 0, LATTICE_C]])
RECIPROCAL = 2 * np.pi * np.linalg.inv(CELL).T
ATOMS = np.array([[1/3, 2/3, 0], [2/3, 1/3, 1/2],
                  [1/3, 2/3, 3/8], [2/3, 1/3, 7/8]]) @ CELL


def find_bonds():
    bonds = []
    for i, j in itertools.product(range(4), repeat=2):
        for shift in itertools.product(range(-2, 3), repeat=3):
            d = ATOMS[j] + np.array(shift) @ CELL - ATOMS[i]
            length = np.linalg.norm(d)
            same = (i < 2) == (j < 2)
            if not same and abs(length - 3 * LATTICE_C / 8) < 0.01 * LATTICE_A:
                bonds.append((i, j, d, "unlike"))
            if same and abs(length - LATTICE_A) < 0.01 * LATTICE_A:
                bonds.append((i, j, d, "like"))
    return bonds


BONDS = find_bonds()
assert len(BONDS) == 4 * (4 + 12)


def dynamical(q, heavy, light, k_like):
    masses = np.array([heavy, heavy, light, light]) * sc.atomic_mass
    matrix = np.zeros((len(q), 12, 12), complex)
    for i, j, d, kind in BONDS:
        spring = A_SPRING if kind == "unlike" else k_like
        force = spring * np.outer(d, d) / (d @ d)
        si, sj = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
        matrix[:, si, si] += force / masses[i]
        phase = np.exp(1j * (q @ d))[:, None, None]
        matrix[:, si, sj] -= phase * force / np.sqrt(masses[i] * masses[j])
    return matrix


def to_mev(omega_squared):
    return sc.hbar * np.sqrt(np.maximum(omega_squared, 0)) / sc.e * 1e3


def energies(q, heavy=MASS_GA, light=MASS_N, k_like=K_SPRING):
    return to_mev(np.linalg.eigvalsh(dynamical(q, heavy, light, k_like)))


def mesh(shape, offset=0.0):
    index = np.array(list(np.ndindex(*shape)))
    return index, ((index + offset) / np.array(shape)) @ RECIPROCAL


def edges(e):
    return e[:, 5].max(), e[:, 6].min(), e[:, 11].max()


SHAPE = (12, 12, 4)
INDEX, Q = mesh(SHAPE)
_, Q_DENSE = mesh((24, 24, 8))
SUM = np.array([np.ravel_multi_index(((INDEX + p) % SHAPE).T, SHAPE)
                for p in INDEX])
LOW, UP = slice(0, 6), slice(6, 12)


def scan(e, first, second, third):
    """For each phonon 1: does 1+2->3 exist, and its thermal phase space."""
    occupation = 1 / np.expm1(np.maximum(e, 0.5) / KT)
    e1, e2 = e[:, first], e[:, second]
    exists = np.zeros(e1.shape, bool)
    space = np.zeros(e1.shape)
    for p in range(len(e)):
        e3 = e[SUM[p], third]
        mismatch = (e1[p][:, None, None, None] + e2[None, :, :, None]
                    - e3[None, :, None, :])
        crossing = (mismatch.min(axis=1) <= 0) & (mismatch.max(axis=1) >= 0)
        exists[p] = crossing.any(axis=(1, 2))
        weight = (occupation[:, second][:, :, None]
                  - occupation[SUM[p], third][:, None, :])
        weight = weight * (e2 > 0.5)[:, :, None]
        hit = (np.abs(mismatch) < WINDOW / 2).reshape(e1.shape[1], -1)
        space[p] = hit.astype(float) @ weight.ravel() / (len(e) * WINDOW)
    return exists & (e1 > 1.0), space


# Band edges and the origin of the gap.
K0 = 4 * A_SPRING / 3
reduced = MASS_GA * MASS_N / (MASS_GA + MASS_N)
ratio = MASS_GA / MASS_N
dense_matrix = dynamical(Q_DENSE, MASS_GA, MASS_N, K_SPRING)
dense_values = np.linalg.eigvalsh(dense_matrix)
ea, eo, et = edges(to_mev(dense_values))
gap, width = eo - ea, et - eo
heavy_block = np.linalg.eigvalsh(dense_matrix[:, :6, :6])
light_block = np.linalg.eigvalsh(dense_matrix[:, 6:, 6:])
tiny = 1e-9 * dense_values.max()
assert np.all(dense_values[:, :6] <= heavy_block + tiny)
assert np.all(dense_values[:, 6:] >= light_block - tiny)
ea_bound = to_mev((K0 + 8 * K_SPRING) / (MASS_GA * sc.atomic_mass))
eo_bound = to_mev(K0 / (MASS_N * sc.atomic_mass))
assert ea <= ea_bound + 1e-6 and eo >= eo_bound - 1e-6
gap_ratio = 1 + 8 * K_SPRING / K0
assert gap_ratio < ratio < 4 * gap_ratio and gap > 0 and eo < 2 * ea
e_gan = energies(Q)
e_to = to_mev(K0 / (reduced * sc.atomic_mass))
assert np.sum(np.abs(e_gan[0] - e_to) < 1e-5) >= 3
ea_nn, eo_nn, _ = edges(energies(Q_DENSE, k_like=0.0))
assert eo_nn > 2 * ea_nn

# Momentum-conserving processes in GaN.
open_llu, space_llu = scan(e_gan, LOW, LOW, UP)
open_lll, space_lll = scan(e_gan, LOW, LOW, LOW)
open_luu, space_luu = scan(e_gan, LOW, UP, UP)
open_aao, _ = scan(e_gan, slice(0, 3), slice(0, 3), slice(3, 6))
lower = e_gan[:, LOW]
assert open_llu.any() and open_lll.any() and open_luu.any()
threshold = lower[open_llu].min()
assert threshold >= gap - 1e-9
assert lower[open_luu].max() <= width + 1e-9
lowest_aao = e_gan[:, :3][open_aao].min()
assert lowest_aao < gap
below = (lower > 1) & (lower < gap - WINDOW / 2)
above = lower > gap + WINDOW / 2
assert np.all(space_llu[below] == 0)
assert space_llu[above].mean() > 0 and space_lll[below].mean() > 0

# Solve one allowed process to exact energy conservation.
p1, s1 = np.unravel_index(np.argmin(np.where(open_llu, lower, np.inf)),
                          lower.shape)
mis = (lower[p1, s1] + lower[:, :, None] - e_gan[SUM[p1], UP][:, None, :])
s2, s3 = np.argwhere((mis.min(axis=0) <= 0) & (mis.max(axis=0) >= 0))[0]
q_start, q_end = Q[mis[:, s2, s3].argmin()], Q[mis[:, s2, s3].argmax()]


def process(t):
    q2 = q_start + t * (q_end - q_start)
    e = energies(np.array([Q[p1], q2, Q[p1] + q2]))
    return e[0, s1], e[1, s2], e[2, 6 + s3]


def residual(t):
    x, y, z = process(t)
    return x + y - z


root = brentq(residual, 0, 1, xtol=1e-13)
e1, e2, e3 = process(root)
assert abs(e1 + e2 - e3) < 1e-6 and min(e1, e2) >= gap - 0.2

# Mass controls: springs and reduced mass stay fixed.
def control_masses(r):
    return reduced * (1 + r), reduced * (1 + r) / r


equal = control_masses(1.0)
ea_eq, eo_eq, _ = edges(energies(Q_DENSE, *equal))
e_equal = energies(Q, *equal)
open_eq, space_eq = scan(e_equal, LOW, LOW, UP)
low_eq = e_equal[:, LOW]
below_eq = (low_eq > 1) & (low_eq < gap - WINDOW / 2)
assert eo_eq - ea_eq < 0.5 * gap
assert open_eq[below_eq].any() and space_eq[below_eq].mean() > 0
LARGE_RATIO = 12.0
large = control_masses(LARGE_RATIO)
ea_large, eo_large, _ = edges(energies(Q_DENSE, *large))
open_large, _ = scan(energies(Q, *large), LOW, LOW, UP)
assert LARGE_RATIO > 4 * gap_ratio and eo_large > 2 * ea_large
assert not open_large.any()

# Upper phonons with no possible pair of lower decay products.
pair_top = np.zeros(len(Q))
for p in range(len(Q)):
    pair_top[SUM[p]] = np.maximum(pair_top[SUM[p]],
                                  e_gan[p, 5] + e_gan[:, 5])
blocked = np.mean(e_gan[:, UP] > pair_top[:, None] + 1e-9)

# In-plane heat share below G for two assumed lifetime laws.
_, q_heat = mesh((12, 12, 6), 0.5)
step = np.array([1e-4 * 2 * np.pi / LATTICE_A, 0, 0])
e_heat = energies(q_heat)
slope = (energies(q_heat + step) - energies(q_heat - step)) / (2 * step[0])
x = e_heat / KT
heat_weight = (x / (2 * np.sinh(x / 2)))**2 * slope**2
share_constant = heat_weight[e_heat < gap].sum() / heat_weight.sum()
heat_weight_2 = heat_weight / e_heat**2
share_square = heat_weight_2[e_heat < gap].sum() / heat_weight_2.sum()

# Sizes of neglected effects, from rough inputs.
BORN_CHARGE, EPS_INF = 2.7, 5.35
LINEWIDTH, GRUNEISEN, EXPANSION = 1.0, 1.0, 5e-6
pair_volume = abs(np.linalg.det(CELL)) / 2
polar = (BORN_CHARGE * sc.e)**2 / (sc.epsilon_0 * EPS_INF * pair_volume
                                  * reduced * sc.atomic_mass)
e_lo = to_mev(K0 / (reduced * sc.atomic_mass) + polar)
assert e_lo > 2 * ea
tail = (LINEWIDTH / 2)**2 / ((LINEWIDTH / 2)**2 + (gap / 2)**2)
softening = GRUNEISEN * 3 * EXPANSION * (TEMPERATURE - 300)
gaps_k = []
for factor in (0.8, 1.2):
    top, bottom, _ = edges(energies(Q_DENSE, k_like=factor * K_SPRING))
    gaps_k.append(bottom - top)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Ga mass M", MASS_GA, "u", 3)
show("N mass m", MASS_N, "u", 3)
show("Mass ratio M/m", ratio, "", 3)
show("Ga-N spring A", A_SPRING, "N/m", 1)
show("Like-atom spring k", K_SPRING, "N/m", 1)
show("Site stiffness K0", K0, "N/m", 1)
show("Lattice constant a", LATTICE_A * 1e9, "nm", 3)
show("Temperature", TEMPERATURE, "K", 0)
show("Thermal energy kT", KT, "meV")
show("Lower-group top Ea", ea, "meV")
show("Upper bound on Ea", ea_bound, "meV")
show("Upper-group bottom Eo", eo, "meV")
show("Lower bound on Eo", eo_bound, "meV")
show("Upper-group top Et", et, "meV")
show("Gap G = lower bound on energy in L+L->U", gap, "meV")
show("Gap G as frequency", gap * 1e-3 * sc.e / sc.h / 1e12, "THz")
show("Largest lower-pair energy 2Ea", 2 * ea, "meV")
show("Upper-group width Et-Eo", width, "meV")
show("Mass ratio that guarantees a gap", gap_ratio)
show("Mass ratio that guarantees closure", 4 * gap_ratio)
show("k=0 model: Ea", ea_nn, "meV")
show("k=0 model: Eo", eo_nn, "meV")
show("Lowest L+L->U participant on q mesh", threshold, "meV")
show("Solved process: E1", e1, "meV", 3)
show("Solved process: E2", e2, "meV", 3)
show("Solved process: E3", e3, "meV", 3)
show("Lowest E, low-three pair->next-three branch, mesh", lowest_aao, "meV")
show("Energy window for phase space", WINDOW, "meV")
show("Below G: mean L+L->L phase space", space_lll[below].mean(), "1/meV", 4)
show("Below G: mean L+L->U phase space", space_llu[below].mean(), "1/meV", 4)
show("Below G: mean L+U->U phase space", space_luu[below].mean(), "1/meV", 4)
show("Above G: mean L+L->L phase space", space_lll[above].mean(), "1/meV", 4)
show("Above G: mean L+L->U phase space", space_llu[above].mean(), "1/meV", 4)
show("Equal masses: mesh Eo-Ea (negative = overlap)", eo_eq - ea_eq, "meV")
show("Equal masses, E below GaN G: L+L->U", space_eq[below_eq].mean(),
     "1/meV", 4)
show("Large-ratio control: M/m", LARGE_RATIO, "", 1)
show("Large-ratio control: Ea", ea_large, "meV")
show("Large-ratio control: Eo", eo_large, "meV")
print("Large-ratio control: open L+L->U modes:", int(open_large.sum()))
show("Upper modes unable to decay to L+L, coarse mesh", 100 * blocked, "%", 1)
show("Heat share below G, constant lifetime", 100 * share_constant, "%", 1)
show("Heat share below G, lifetime ~ 1/E^2", 100 * share_square, "%", 1)
show("Rough Born charge", BORN_CHARGE, "e", 1)
show("Rough high-frequency permittivity", EPS_INF)
show("Zone-centre TO energy", e_to, "meV")
show("Zone-centre LO energy with polar field", e_lo, "meV")
show("Rough combined linewidth", LINEWIDTH, "meV", 1)
show("Upper bound on Lorentzian tail/peak at E1=G/2", tail, "", 5)
show("Rough Gruneisen parameter", GRUNEISEN, "", 1)
show("Rough linear expansion", EXPANSION * 1e6, "1e-6/K", 1)
show("Gap softening from 300 K, expansion only", gap * softening, "meV", 3)
show("Gap with k lowered by 20%", gaps_k[0], "meV")
show("Gap with k raised by 20%", gaps_k[1], "meV")
show("Four-phonon L+L+L->U energy threshold", max(0, eo - 2 * ea), "meV")
print("PASS")
```

Output:

```
Ga mass M: 69.723 u
N mass m: 14.007 u
Mass ratio M/m: 4.978
Ga-N spring A: 160.0 N/m
Like-atom spring k: 32.0 N/m
Site stiffness K0: 213.3 N/m
Lattice constant a: 0.319 nm
Temperature: 450 K
Thermal energy kT: 38.78 meV
Lower-group top Ea: 41.23 meV
Upper bound on Ea: 41.91 meV
Upper-group bottom Eo: 69.08 meV
Lower bound on Eo: 63.04 meV
Upper-group top Et: 94.10 meV
Gap G = lower bound on energy in L+L->U: 27.85 meV
Gap G as frequency: 6.74 THz
Largest lower-pair energy 2Ea: 82.45 meV
Upper-group width Et-Eo: 25.02 meV
Mass ratio that guarantees a gap: 2.20
Mass ratio that guarantees closure: 8.80
k=0 model: Ea: 28.25 meV
k=0 model: Eo: 63.04 meV
Lowest L+L->U participant on q mesh: 28.78 meV
Solved process: E1: 28.783 meV
Solved process: E2: 40.762 meV
Solved process: E3: 69.546 meV
Lowest E, low-three pair->next-three branch, mesh: 4.92 meV
Energy window for phase space: 2.00 meV
Below G: mean L+L->L phase space: 0.3284 1/meV
Below G: mean L+L->U phase space: 0.0000 1/meV
Below G: mean L+U->U phase space: 0.0074 1/meV
Above G: mean L+L->L phase space: 0.0350 1/meV
Above G: mean L+L->U phase space: 0.1661 1/meV
Equal masses: mesh Eo-Ea (negative = overlap): -2.37 meV
Equal masses, E below GaN G: L+L->U: 0.0646 1/meV
Large-ratio control: M/m: 12.0
Large-ratio control: Ea: 28.00 meV
Large-ratio control: Eo: 69.08 meV
Large-ratio control: open L+L->U modes: 0
Upper modes unable to decay to L+L, coarse mesh: 53.1 %
Heat share below G, constant lifetime: 50.1 %
Heat share below G, lifetime ~ 1/E^2: 90.2 %
Rough Born charge: 2.7 e
Rough high-frequency permittivity: 5.35
Zone-centre TO energy: 69.08 meV
Zone-centre LO energy with polar field: 92.85 meV
Rough combined linewidth: 1.0 meV
Upper bound on Lorentzian tail/peak at E1=G/2: 0.00129
Rough Gruneisen parameter: 1.0
Rough linear expansion: 5.0 1e-6/K
Gap softening from 300 K, expansion only: 0.063 meV
Gap with k lowered by 20%: 30.28 meV
Gap with k raised by 20%: 25.57 meV
Four-phonon L+L+L->U energy threshold: 0.00 meV
PASS
```
